RUNAWAY CRITERION AND CRITICAL-POWER LOCUS FOR BREAKING A METAL NECK

QUESTION

A metal neck of resistance Rj is thinned by the electrical power dissipated in it. A constant resistance RL lies in series with it, and a voltage V is held across the two together. Thinning sets in at a critical neck power Pc.
(a) Find the neck power.
(b) Find when thinning at fixed V runs away, and where a runaway ends.
(c) Find the locus of onset points in the current-voltage plane and its turning point.
(d) Apply the results to a four-terminal junction with effectively zero lead resistance.
(e) Evaluate them for a model gold junction.

PREMISES AND CONVENTIONS

P1. The current I is the same in RL and in the neck, and the circuit has no capacitance or inductance. V, I, Rj and Pc are positive, and RL ≥ 0.
P2. Rj depends on the shape of the neck alone and increases continuously as the neck thins.
P3. The neck thins at a rate dRj/dt = g(P − Pc), where P is the power in the neck. The function g is continuous, positive for P > Pc and zero for P ≤ Pc. The constant Pc does not depend on Rj.

Onset means P = Pc. Thinning is called runaway if, at onset and with V fixed, any sufficiently small increase of Rj makes P exceed Pc. It is called self-limiting if any such increase makes P fall below Pc.

SOLUTION

(a) Neck power [2 marks]

The resistances are in series, so

  I = V/(RL + Rj).

The neck dissipates P = I² Rj, hence

  P(Rj) = V² Rj/(RL + Rj)².  (1)

(b) Runaway criterion [6 marks]

Differentiate (1) at fixed V with the quotient rule:

  dP/dRj = V² [(RL + Rj)² − 2 Rj (RL + Rj)]/(RL + Rj)⁴.

Cancelling one factor (RL + Rj) leaves (RL + Rj) − 2 Rj = RL − Rj in the numerator:

  dP/dRj = V² (RL − Rj)/(RL + Rj)³.  (2)

The denominator is positive, so the sign is that of RL − Rj. As the neck thins, its power rises while Rj < RL and falls once Rj > RL.

The slope vanishes at Rj = RL, so that case needs a finite change of resistance. Let onset occur at Rj = R0, so that P(R0) = Pc, and let the resistance then be R. From (1),

  P(R) − Pc = V² [R (RL + R0)² − R0 (RL + R)²]/[(RL + R)² (RL + R0)²].

When the squares in the numerator are expanded, the terms 2 RL R R0 cancel. What remains is

  RL² (R − R0) + R R0² − R0 R² = (R − R0)(RL² − R R0).

Therefore

  P(R) − Pc = V² (R − R0)(RL² − R R0)/[(RL + R)² (RL + R0)²].  (3)

Thinning gives R > R0, so the sign of (3) is that of RL² − R R0.

Case R0 < RL. Here RL² − R R0 is positive for R just above R0, so the thinning is runaway. It stays positive up to

  R1 = RL²/R0.  (4)

By P3 the resistance keeps growing while R < R1. It cannot pass R1, because P ≤ Pc for R ≥ R1 and the rate is zero there. A runaway at fixed V therefore carries the neck from R0 towards RL²/R0.

Case R0 ≥ RL. Here R > R0 gives R R0 > RL², so (3) is negative and the thinning is self-limiting. This includes the marginal neck R0 = RL.

The criterion is:

  runaway if Rj < RL; self-limiting if Rj ≥ RL.

(c) Critical-power locus [6 marks]

At onset I² Rj = Pc, so

  Rj = Pc/I².  (5)

Insert this in V = I (RL + Rj):

  V = I RL + Pc/I.  (6)

This is the locus of onset points. Its slope, with (5) used in the last step, is

  dV/dI = RL − Pc/I² = RL − Rj.  (7)

The slope of the locus thus has the same sign as dP/dRj in (2). Points on the rising part of the locus are runaway points, and points on the falling part are self-limiting.

For RL > 0 the turning point follows by completing the square in (6):

  V = 2 √(Pc RL) + [√(I RL) − √(Pc/I)]².  (8)

The bracket vanishes when I RL = Pc/I. Hence

  V_min = 2 √(Pc RL), at I = √(Pc/RL) and Rj = RL.  (9)

The last equality follows from (5). Below V_min no value of Rj gives onset, since every onset point satisfies (8).

Equation (5) also gives the direction of travel. If the neck is thinned with P kept at Pc, Rj grows and I = √(Pc/Rj) decreases. By (7), V must then be lowered while Rj < RL and raised once Rj > RL.

(d) Four-terminal junction [3 marks]

Let the wires between the source and the voltage taps have total resistance RW. Three further premises describe the arrangement:
P4. The taps sit at the ends of the neck, with no series resistance between them and the neck.
P5. The voltmeter draws no current.
P6. Feedback adjusts the source so that the tap voltage U = I Rj is held at its set value at every instant of the thinning.

The controlled voltage is now U, and the series resistance inside the controlled points is zero. Results (1), (2) and (6) hold with V = U and RL = 0:

  P = U²/Rj,  dP/dRj = −U²/Rj²,  U = Pc/I.  (10)

The power falls as the neck thins, so the thinning is self-limiting for every Rj. The locus U = Pc/I falls throughout and has no turning point. Eliminating I with (5) gives the tap voltage at onset:

  U = √(Pc Rj).  (11)

Raising U thus moves the onset resistance up continuously, as Rj = U²/Pc.

The wires still carry the current, so the source voltage is

  Vs = I RW + U = I RW + Pc/I.  (12)

This is locus (6) with RL = RW. Feedback on the taps lets the source voltage follow this locus through its rising part, where a fixed source voltage would give runaway.

(e) Numerical illustration [3 marks]

Take a model gold junction with an assumed critical power Pc = 0.2 mW, an assumed initial neck resistance R0 = 40 Ω and an assumed wire resistance RW = 160 Ω. The taps meet premise P4.

Onset. The current is I = √(Pc/R0) = 2.24 mA. The tap voltage is U = √(Pc R0) = 89.4 mV, and the source voltage from (12) is Vs = 447 mV.

Source voltage held fixed. Here RL = RW, and R0 < RW, so the thinning is runaway. If Rj grows by 10 %, to 44.0 Ω, equation (1) gives a neck power of 0.211 mW, which is above Pc. By (4) the runaway carries the neck towards RW²/R0 = 640 Ω. The turning point of the source locus is V_min = 2 √(Pc RW) = 358 mV, at I = 1.12 mA and Rj = 160 Ω.

Tap voltage held fixed. The same growth of Rj lowers the neck power to U²/Rj = 0.182 mW, which is below Pc, so thinning stops. To bring the neck to onset at 44.0 Ω, the tap voltage must be raised from 89.4 mV to 93.8 mV. By (12) the source voltage meanwhile falls from 447 mV to 435 mV.

For this model junction, the same neck in the same wires runs away under a fixed source voltage and is self-limiting under a fixed tap voltage.